# Nonparabolic Correction to Ballistic Injection Velocity in a Two-Dimensional Kane Band: a program that tests the result

```python
# Result under test: for a 2D Kane band E(1 + alpha E) = k^2/(2m), the
# nondegenerate injection velocity (flux / density of carriers with kx > 0) is
#   v = sqrt(2 kT/(pi m)) * [1 - (5/4) s + O(s^2)],   s = alpha kT,
# at fixed band-edge mass m.  Atomic units are used inside the program.
# E: energy above the subband edge; alpha: nonparabolicity; kT: thermal energy.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import expit, k1e

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
VELOCITY_CM_S = const.physical_constants["atomic unit of velocity"][0] * 100
KB_EV = const.k / const.e
PER_CM2 = 1 / (BOHR_NM * 1e-7) ** 2


def band_energy(kx, ky, mass, alpha):
    g = (kx * kx + ky * ky) / (2 * mass)
    return 2 * g / (1 + np.sqrt(1 + 4 * alpha * g))


def half_plane(mass, alpha, kT, mu=None, nodes=120):
    """Density and flux of kx > 0 states, integrated over kx and ky.
    mu=None: Boltzmann weight with mu at the band edge; else Fermi weight."""
    top = 40 * kT
    kmax = np.sqrt(2 * mass * top * (1 + alpha * top))
    x, w = np.polynomial.legendre.leggauss(nodes)
    k, w = (x + 1) * kmax / 2, w * kmax / 2
    kx, ky = k[:, None], k[None, :]
    energy = band_energy(kx, ky, mass, alpha)
    step = 1e-30                       # complex-step derivative, no cancellation
    vx = band_energy(kx + 1j * step, ky, mass, alpha).imag / step
    f = np.exp(-energy / kT) if mu is None else expit((mu - energy) / kT)
    weight = 4 * np.outer(w, w) * f / (2 * np.pi) ** 2   # spin 2, both signs of ky
    return weight.sum(), (weight * vx).sum()


def velocity(*args, **kwargs):
    density, flux = half_plane(*args, **kwargs)
    return flux / density


def closed_ratio(s):
    return k1e(1 / (2 * s)) / (np.sqrt(np.pi * s) * (1 + 2 * s))


def slope(func, h=2e-4):
    """Relative first derivative at zero, one-sided second-order difference."""
    f0 = func(0.0)
    return (4 * func(h) - func(2 * h) - 3 * f0) / (2 * h * f0)


# --- prefactor, closed form and remainder bounds against the definition
for mass, kT in ((0.05, 0.001), (0.7, 0.002)):
    v_par = velocity(mass, 0.0, kT)
    assert abs(v_par / np.sqrt(2 * kT / (np.pi * mass)) - 1) < 1e-9
    for s in (0.02, 0.1, 0.5):
        ratio = velocity(mass, s / kT, kT) / v_par
        assert abs(ratio - closed_ratio(s)) < 1e-8
        rest = ratio - (1 - 1.25 * s)
        assert 65 / 32 * s**2 / (1 + 2 * s) < rest < 2.5 * s**2 / (1 + 2 * s)

# --- first-order coefficients from the definition (m = kT = 1)
slope_v = slope(lambda s: velocity(1.0, s, 1.0))
slope_n = slope(lambda s: half_plane(1.0, s, 1.0)[0])
slope_j = slope(lambda s: half_plane(1.0, s, 1.0)[1])
assert abs(slope_v + 5 / 4) < 1e-4
assert abs(slope_n - 2) < 1e-4
assert abs(slope_j - 3 / 4) < 1e-4

# --- separate causes: slower states, and reweighting by the density of states
nodes_t, weights_t = np.polynomial.legendre.leggauss(200)
t = (nodes_t + 1) * 3.5
E_grid = t * t
boltz = weights_t * 3.5 * 2 * t * np.exp(-E_grid)


def speed_and_dos(s):
    k = np.sqrt(2 * E_grid * (1 + s * E_grid))
    speed = band_energy(k + 1e-30j, 0.0, 1.0, s).imag / 1e-30
    return speed, k / speed


def mean_speed(s_speed, s_dos):
    speed, dos = speed_and_dos(s_speed)[0], speed_and_dos(s_dos)[1]
    return (boltz * speed * dos).sum() / (boltz * dos).sum()


slope_slow = slope(lambda s: mean_speed(s, 0.0))
slope_dos = slope(lambda s: mean_speed(0.0, s))
assert abs(slope_slow + 9 / 4) < 1e-3
assert abs(slope_dos - 1) < 1e-3


# --- dispersion with one more term: E(1 + s E + b E^2) = k^2/2, kT = 1
def ratio_cubic(s, b):
    g = E_grid * (1 + s * E_grid + b * E_grid**2)
    dg = 1 + 2 * s * E_grid + 3 * b * E_grid**2
    return 2 / np.sqrt(np.pi) * (boltz * np.sqrt(g)).sum() / (boltz * dg).sum()


assert abs(ratio_cubic(0.1, 0.0) - velocity(1.0, 0.1, 1.0)
           / velocity(1.0, 0.0, 1.0)) < 1e-7
slope_cubic = slope(lambda b: ratio_cubic(0.0, b), h=5e-5)
assert abs(slope_cubic + 33 / 8) < 1e-3

# --- example: chosen round inputs, rough regime of a thin InGaAs channel
T_K, m_bulk, alpha_bulk_eV, width_nm = 300.0, 0.04, 1.2, 10.0
length_nm, barrier_eV, mobility, drain_V = 50.0, 0.3, 5000.0, 0.5
n_sub, n_on, T_hot = 1e10, 1e12, 400.0
kT_eV = KB_EV * T_K
kT = kT_eV / HARTREE_EV
alpha_bulk = alpha_bulk_eV * HARTREE_EV


def subband(index):
    kz = index * np.pi / (width_nm / BOHR_NM)
    edge = band_energy(kz, 0.0, m_bulk, alpha_bulk)
    factor = 1 + 2 * alpha_bulk * edge
    mass, alpha = m_bulk * factor, alpha_bulk / factor
    for k in (0.01, 0.03, 0.08):
        direct = band_energy(kz, k, m_bulk, alpha_bulk) - edge
        assert abs(direct / band_energy(k, 0.0, mass, alpha) - 1) < 1e-9
    return edge, mass, alpha


edge1, mass, alpha = subband(1)
edge2, mass2, alpha2 = subband(2)
s = alpha * kT
v_par = velocity(mass, 0.0, kT)
v_kane = velocity(mass, alpha, kT)
ratio = v_kane / v_par
mesh_shift = abs(velocity(mass, alpha, kT, nodes=180) / v_kane - 1)
assert mesh_shift < 1e-9
n_par, j_par = half_plane(mass, 0.0, kT)
n_kane, j_kane = half_plane(mass, alpha, kT)
mass_effect = velocity(mass, 0.0, kT) / velocity(m_bulk, 0.0, kT) - 1


# --- degeneracy: Fermi weight at a stated density of kx > 0 carriers
def fermi_velocity(n_cm2, a):
    def miss(x):
        return np.log(half_plane(mass, a, kT, mu=x * kT)[0] * PER_CM2 / n_cm2)
    x = brentq(miss, -20, 15)
    return velocity(mass, a, kT, mu=x * kT), x


v_sub, x_sub = fermi_velocity(n_sub, alpha)
v_on, x_on = fermi_velocity(n_on, alpha)
v_on_par, _ = fermi_velocity(n_on, 0.0)
x_cancel = brentq(lambda x: velocity(mass, alpha, kT, mu=x * kT) / v_par - 1, -12, 5)
n_cancel = half_plane(mass, alpha, kT, mu=x_cancel * kT)[0] * PER_CM2
assert v_sub > v_kane and v_on > v_sub

# --- second subband, relative to the first
n_second = half_plane(mass2, alpha2, kT)[0] * np.exp(-(edge2 - edge1) / kT)
second_fraction = n_second / n_kane

# --- tunnelling for a parabolic band at the subband mass, through an unbounded
# inverted parabola whose curvature gives a drop of barrier_eV in L/2
L = length_nm / BOHR_NM
omega = np.sqrt(8 * barrier_eV / HARTREE_EV / (mass * L * L))
u = omega / (2 * kT)
tunnel = quad(lambda x: np.exp(-x) * expit(np.pi * x / u),
              -barrier_eV / kT_eV, 40, limit=300, epsabs=1e-10)[0]
assert abs(tunnel / (u / np.sin(u)) - 1) < 1e-6

# --- backscattering in the layer where the potential drops by kT
free_path_nm = 2 * mobility * kT_eV / (v_kane * VELOCITY_CM_S) * 1e7
layer_nm = length_nm / 2 * np.sqrt(kT_eV / barrier_eV)
transfer = expm(np.array([[-1.0, 1.0], [-1.0, 1.0]]) * layer_nm / free_path_nm)
reflect = -transfer[1, 0] / transfer[1, 1]
assert abs(reflect - layer_nm / (layer_nm + free_path_nm)) < 1e-10

shape_shift = ratio_cubic(s, s * s) - ratio_cubic(s, 0.0)
s_hot = alpha * KB_EV * T_hot / HARTREE_EV

print("FIRST-ORDER COEFFICIENTS OF s, FROM THE DEFINITION")
print(f"velocity {slope_v:.5f}; flux {slope_j:.5f}; density {slope_n:.5f}")
print(f"slower states {slope_slow:.4f}; density-of-states weight {slope_dos:.4f}")
print(f"extra cubic term, coefficient of beta (kT)^2: {slope_cubic:.4f}")
print("FALL OF VELOCITY IN PERCENT: s, direct integral, first order")
for s_row in (0.01, 0.05, 0.10, 0.20):
    fall = 100 * (1 - velocity(1.0, s_row, 1.0) / velocity(1.0, 0.0, 1.0))
    print(f"  {s_row:.2f}  {fall:.3f}  {125 * s_row:.3f}")
print("EXAMPLE INPUTS (round, rough InGaAs regime)")
print(f"temperature {T_K:.0f} K; hard-wall well width {width_nm:.0f} nm")
print(f"bulk mass {m_bulk:.3f} m_e; bulk alpha {alpha_bulk_eV:.2f} 1/eV")
print(f"barrier length {length_nm:.0f} nm; barrier drop {barrier_eV:.2f} eV")
print(f"mobility {mobility:.0f} cm2/Vs; drain bias {drain_V:.2f} V")
print("EXAMPLE RESULTS")
print(f"kT {kT_eV:.5f} eV; first level {edge1 * HARTREE_EV:.4f} eV")
print(f"subband mass {mass:.5f} m_e; subband alpha {alpha / HARTREE_EV:.4f} 1/eV")
print(f"s = alpha kT: {s:.5f}")
print(f"parabolic velocity {v_par * VELOCITY_CM_S / 1e7:.4f} 1e7 cm/s = {v_par:.5f} a.u.")
print(f"Kane velocity {v_kane * VELOCITY_CM_S / 1e7:.4f} 1e7 cm/s = {v_kane:.5f} a.u.")
print(f"fall, direct integral {100 * (1 - ratio):.3f} %; first order {125 * s:.3f} %")
print(f"remainder {100 * (ratio - 1 + 1.25 * s):.4f} % of parabolic velocity")
print(f"remainder bounds {100 * 65 / 32 * s**2 / (1 + 2 * s):.4f} and "
      f"{100 * 2.5 * s**2 / (1 + 2 * s):.4f} %")
print(f"fixed barrier: flux {100 * (j_kane / j_par - 1):+.3f} %, "
      f"density {100 * (n_kane / n_par - 1):+.3f} %")
print(f"relative shift, 120 to 180 nodes per axis: {mesh_shift:.1e}")
print(f"velocity change from confinement mass alone {100 * mass_effect:.2f} %")
print("NEGLECTED EFFECTS")
print(f"degeneracy at {n_sub:.0e} cm^-2: velocity {100 * (v_sub / v_kane - 1):+.3f} %, "
      f"mu/kT {x_sub:.2f}")
print(f"density where degeneracy cancels the fall {n_cancel:.2e} cm^-2")
print(f"on-state {n_on:.0e} cm^-2: mu/kT {x_on:.2f}")
print(f"  Kane velocity {v_on * VELOCITY_CM_S / 1e7:.3f} 1e7 cm/s; "
      f"fall at equal density {100 * (1 - v_on / v_on_par):.2f} %")
print(f"second subband: gap {(edge2 - edge1) * HARTREE_EV:.4f} eV, "
      f"relative density {100 * second_fraction:.4f} %")
print(f"cubic term with beta = alpha^2: velocity {100 * shape_shift:+.3f} %")
print(f"fall if alpha kept its bulk value {100 * (1 - closed_ratio(alpha_bulk * kT)):.3f} %")
print(f"tunnelling, parabolic band: barrier quantum {omega * HARTREE_EV:.4f} eV, "
      f"flux {100 * (tunnel - 1):+.2f} %")
print(f"mean free path {free_path_nm:.1f} nm; kT layer {layer_nm:.2f} nm")
print(f"backscattered fraction {100 * reflect:.2f} %")
print(f"drain injection, exp(-eV/kT): {np.exp(-drain_V / kT_eV):.1e}")
print(f"fall at {T_hot:.0f} K: {100 * (1 - closed_ratio(s_hot)):.3f} %")
print("PASS")
```

Printed output:

```
FIRST-ORDER COEFFICIENTS OF s, FROM THE DEFINITION
velocity -1.25000; flux 0.75000; density 2.00000
slower states -2.2500; density-of-states weight 1.0000
extra cubic term, coefficient of beta (kT)^2: -4.1250
FALL OF VELOCITY IN PERCENT: s, direct integral, first order
  0.01  1.230  1.250
  0.05  5.780  6.250
  0.10  10.753  12.500
  0.20  18.884  25.000
EXAMPLE INPUTS (round, rough InGaAs regime)
temperature 300 K; hard-wall well width 10 nm
bulk mass 0.040 m_e; bulk alpha 1.20 1/eV
barrier length 50 nm; barrier drop 0.30 eV
mobility 5000 cm2/Vs; drain bias 0.50 V
EXAMPLE RESULTS
kT 0.02585 eV; first level 0.0853 eV
subband mass 0.04819 m_e; subband alpha 0.9961 1/eV
s = alpha kT: 0.02575
parabolic velocity 2.4509 1e7 cm/s = 0.11203 a.u.
Kane velocity 2.3752 1e7 cm/s = 0.10857 a.u.
fall, direct integral 3.090 %; first order 3.219 %
remainder 0.1293 % of parabolic velocity
remainder bounds 0.1281 and 0.1577 %
fixed barrier: flux +1.902 %, density +5.150 %
relative shift, 120 to 180 nodes per axis: 2.3e-14
velocity change from confinement mass alone -8.89 %
NEGLECTED EFFECTS
degeneracy at 1e+10 cm^-2: velocity +0.503 %, mu/kT -3.29
density where degeneracy cancels the fall 6.33e+10 cm^-2
on-state 1e+12 cm^-2: mu/kT 3.43
  Kane velocity 3.504 1e7 cm/s; fall at equal density 10.30 %
second subband: gap 0.1959 eV, relative density 0.0702 %
cubic term with beta = alpha^2: velocity -0.253 %
fall if alpha kept its bulk value 3.692 %
tunnelling, parabolic band: barrier quantum 0.0390 eV, flux +10.13 %
mean free path 108.8 nm; kT layer 7.34 nm
backscattered fraction 6.32 %
drain injection, exp(-eV/kT): 4.0e-09
fall at 400 K: 4.065 %
PASS
```
